# Charge compensation of an ideal polar ZnO basal slab

Take a rigid-ion wurtzite slab of at least three bilayers with ionic charges $\pm2$, lattice parameter $a=6$ bohr and ideal tetrahedral bonds. Let its faces be perpendicular to the $c$ axis and cut so that each surface atom has one broken bond, and add one more bilayer to it. Per surface cell, the new bilayer costs 0.247 hartree (6.72 eV) more than the same formula unit in the bulk, and so does each further one. If the outer cations and anions are first reduced in magnitude by 0.5 elementary charge per surface cell, the extra cost vanishes. The number 0.5 is one quarter of the ionic charge. This appendix derives that quarter, states what it refers to, and shows how to check it in a slab calculation.

## 1. Geometry and model

Hartree atomic units are used, so a charge density $\rho$ produces a field with $\nabla\cdot\mathbf E=4\pi\rho$. The $z$ axis is parallel to the crystal axis $c$. The slab has $N$ bilayers, numbered $k=0,\dots,N-1$, each with a cation plane at $z=kh$ and an anion plane at $z=kh+R_1$. The next cation plane lies a distance $R_2$ higher, and $h=R_1+R_2$.

In wurtzite the period $c$ contains two bilayers, so $h=c/2$. The bond parallel to $c$ joins an anion to the cation directly above it and has length $uc$, where $u$ is the internal parameter. Hence

$$R_2=uc,\qquad R_1=h-R_2=\left(\tfrac12-u\right)c,\qquad f\equiv\frac{R_1}{h}=1-2u. \tag{1}$$

For $u=3/8$, $f=1/4$ and $R_2=3R_1$. ZnO has this structure with $u$ slightly above $3/8$, roughly 0.38.

The slab is made by cutting the long spacing $R_2$, which breaks one bond per surface atom. Its lower face is then the cation (Zn) face and its upper face the anion (O) face.

The ions are rigid point charges $\pm q$, with the formal value $q=2$. One surface cell of area $A$ contains one ion per plane, so a full plane has charge density $\pm\sigma$ with $\sigma=q/A$. Compensation is described by a fraction $x$: the bottom plane carries $+\sigma(1-x)$ and the top plane $-\sigma(1-x)$. The slab stays neutral, and there is no external field.

The claim concerns the electrostatic energy $W_N(x)$ per surface cell:

$$W_N(x)=N\left[e_b+K(x-f)^2\right]+w(x)+\text{terms exponentially small in }N,\qquad K=\frac{2\pi q^2h}{A}. \tag{2}$$

Here $e_b$ is the bulk energy per formula unit at zero mean field, and $w(x)$ belongs to the two faces and does not depend on $N$.

## 2. Field and potential drop

Average the charge over the plane of the slab. The averaged field $E(z)$ vanishes outside, because the slab is neutral and no field is applied. It jumps by $4\pi$ times the charge density of each plane crossed. Going upward through the bottom plane gives the field inside a bilayer, and crossing a full anion plane gives the field between bilayers:

$$E_1=4\pi\sigma(1-x),\qquad E_2=4\pi\sigma(1-x)-4\pi\sigma=-4\pi\sigma x. \tag{3}$$

The next cation plane adds $4\pi\sigma$ and restores $E_1$. At the top, the reduced anion plane subtracts $4\pi\sigma(1-x)$ and the field returns to zero, as it must.

The mean field over one period follows by weighting with the spacings:

$$\bar E=\frac{E_1R_1+E_2R_2}{h}=\frac{4\pi\sigma\,[R_1-x(R_1+R_2)]}{h}=4\pi\sigma(f-x). \tag{4}$$

The potential below the slab minus that above it is $V_N=\int E\,dz$. There are $N$ intervals $R_1$ but only $N-1$ intervals $R_2$, so

$$V_N=4\pi\sigma\left[N(1-x)R_1-(N-1)xR_2\right]=4\pi\sigma\left[Nh(f-x)+xR_2\right]. \tag{5}$$

The second form uses $R_1-xR_1-xR_2=h(f-x)$. For $x=f$ the drop does not vanish; it stops growing and stays at $4\pi\sigma fR_2$. Zero mean field in the interior and zero total dipole of a finite slab are therefore different conditions. By equation (5), the second requires $x=f+xR_2/(Nh)$, which approaches the first as $N$ grows.

For $x<f$ and large $N$ the potential is higher on the cation side. An electron lowers its energy by moving from the anion face to the cation face, which reduces the magnitude of both surface charges. At any fixed $x<f$, the electrostatic force thus drives $x$ toward $f$ once $N$ is large enough. Close to $f$ the surface term $w(x)$ matters as well, and it shifts the optimum of a finite slab away from $f$, as Section 5 shows.

## 3. Energy of the averaged planes

The averaged part of the energy per cell is $(A/2)\int\bar\rho\,\bar\phi\,dz$. Inserting $\bar\rho=-\bar\phi''/4\pi$ and integrating by parts gives $(A/8\pi)\int E^2dz$; the boundary term vanishes because $E=0$ outside. With equation (3),

$$W^{(0)}=\frac{A}{8\pi}\left[NE_1^2R_1+(N-1)E_2^2R_2\right]=2\pi\sigma^2A\left[N(1-x)^2R_1+(N-1)x^2R_2\right]. \tag{6}$$

This grows with $N$ for every $x$, even at full compensation. The growth must therefore be compared with the bulk energy. Using $R_1=fh$, complete the square:

$$\begin{aligned}(1-x)^2R_1+x^2R_2&=R_1-2xR_1+x^2h\\&=h(x-f)^2+R_1-\frac{R_1^2}{h}=h(x-f)^2+\frac{R_1R_2}{h}.\end{aligned} \tag{7}$$

Therefore

$$W^{(0)}=N\left[2\pi\sigma^2A\,\frac{R_1R_2}{h}+K(x-f)^2\right]-2\pi\sigma^2A\,R_2x^2, \tag{8}$$

with $K=2\pi\sigma^2Ah=2\pi q^2h/A$. The last term arises because the final interval $R_2$ is missing; it is part of $w(x)$.

The first term in the bracket belongs to the bulk. In an infinite crystal with zero mean field, the jumps of $4\pi\sigma$ and the condition $\bar E=0$ fix the two fields at $4\pi\sigma(1-f)$ and $-4\pi\sigma f$. Their energy per period is equation (7) at $x=f$, multiplied by $2\pi\sigma^2A$.

## 4. From charged planes to point ions

Real planes consist of separate ions. Let $\mathbf G$ be a reciprocal vector of the surface lattice and $\boldsymbol\rho$ the lateral position. For a lattice of unit charges at $z=0$, each lateral component of the potential obeys $\phi_G''-G^2\phi_G=-(4\pi/A)\delta(z)$. The solutions give, for $z\neq0$,

$$\phi(\boldsymbol\rho,z)=-\frac{2\pi|z|}{A}+\frac{2\pi}{A}\sum_{\mathbf G\ne0}\frac{e^{-G|z|}}{G}\,e^{i\mathbf G\cdot\boldsymbol\rho}. \tag{9}$$

A constant has been dropped, since it cancels for a neutral slab. The first term reproduces Section 3. The others decay exponentially, so an interior plane interacts laterally with its neighbourhood as it does in the bulk. Each interior bilayer contributes the same amount, which goes into $e_b$. Planes near a face lack some neighbours or have modified ones, which gives a contribution to $w(x)$ independent of $N$. The lateral interaction between the two faces falls off as $e^{-G_1L}$, with $G_1$ the shortest nonzero $G$ and $L=Nh-R_2$. Interactions within one plane do not depend on $N$ either. This establishes equation (2).

In an implementation, $e_b$ must be computed with the same meaning. A three-dimensional Ewald sum that omits the zero reciprocal vector and adds no surface-dipole term describes the crystal at zero mean field, as required here.

## 5. What stability requires

Subtracting $Ne_b$ leaves the electrostatic excess energy of the two faces together:

$$W_N-Ne_b=NK(x-f)^2+w(x). \tag{10}$$

At fixed $x\neq f$ it grows linearly with thickness. If $x$ may vary with $N$ between 0 and 1, where $w$ is bounded, the excess stays bounded when $|x-f|$ falls at least as fast as $N^{-1/2}$. So compensation is a requirement on thick slabs; a given thin slab may depart from it.

The energy minimum approaches $f$ faster than this bound demands. For uniformly scaled surface charges, $W_N$ is a quadratic form in the charges, so $w=w_0+w_1(x-f)+w_2(x-f)^2$. Setting the derivative of equation (10) to zero,

$$2NK(x-f)+w_1+2w_2(x-f)=0\quad\Longrightarrow\quad x_N=f-\frac{w_1}{2(NK+w_2)}. \tag{11}$$

This is a minimum if $NK+w_2>0$, and it applies when the exponential terms are negligible. Chemical costs that depend smoothly on $x$ but not on $N$ can be added to $w$. They change the coefficient of the $1/N$ deviation, not the limit $f$.

Within linear response, electronic screening of the mean field leaves the limit at the value of $x$ for which that field vanishes. With relative permittivity $\varepsilon$, the mean field becomes $4\pi\sigma(f-x)/\varepsilon$, and its energy per bilayer is

$$\frac{Ah\,\varepsilon}{8\pi}\left[\frac{4\pi\sigma(f-x)}{\varepsilon}\right]^2=\frac{K}{\varepsilon}(x-f)^2. \tag{12}$$

Screening weakens the penalty, while its zero stays where the mean field vanishes. Here $f$ must be taken from the charge distribution at zero mean field. It can differ from the rigid-ion value even for $u=3/8$, because the symmetry of the anion site in wurtzite allows an induced dipole along $c$; Section 7 shows how such a dipole shifts $f$.

## 6. Worked numbers

The model has $a=6$ bohr, $c=9.798$ bohr, $u=0.375$ and $q=2$. These are round parameters, not those of ZnO. They give $R_1=1.2247$ bohr, $R_2=3.6742$ bohr, $h=4.8990$ bohr and $A=31.177$ bohr². Then

$$K=\frac{2\pi\times4\times4.8990}{31.177}=3.949\ \text{hartree},\qquad Kf^2=\frac{3.949}{16}=0.247\ \text{hartree}. \tag{13}$$

The second number is the cost quoted at the start. Two-dimensional Ewald sums over point ions, made without equation (2), give a quadratic growth energy whose minimum lies at $x=0.25000$ and whose curvature coefficient is 3.94923 hartree. At that minimum each bilayer adds $-1.78684$ hartree, equal to the separately computed bulk energy.

Without compensation the potential drop increases by $4\pi\sigma R_1=0.987$ hartree per bilayer for a unit charge, or 26.9 eV. It reaches 3.949 hartree for $N=4$ and 7.898 hartree for $N=8$. With $x=1/4$ it is 0.740 hartree for both. (The drop for $N=4$ has the same numerical value as $K$ because $q=2$ and $h=4R_1$ here.) The uncompensated values belong to frozen, unscreened ions; they show how strong the drive for charge transfer is, and are not voltages to expect in a crystal.

The surface coefficients are $w_1=2.062$ and $w_2=-5.771$ hartree. For $N=8$, equation (11) gives

$$x_8=0.25-\frac{2.062}{2(8\times3.949-5.771)}=0.25-0.040=0.210. \tag{14}$$

The coefficients were extracted at $N=4$, where $x_4=0.147$, and they predict the directly located optima at larger thickness: 0.210, 0.232 and 0.241 for $N=8$, 16 and 32. The approach to one quarter is slow, so an optimum found for one thin slab is a poor estimate of the limit.

Fixed compensation can also be compared with none. Equation (10) makes $x=f$ lower in energy than $x=0$ when $N$ exceeds

$$N^*=\frac{w(f)-w(0)}{Kf^2}=\frac{fw_1-f^2w_2}{Kf^2}=\frac{0.516+0.361}{0.247}\approx3.55. \tag{15}$$

In this model the compensated slab therefore wins from four bilayers on. This crossover depends on $w$, from which bonding and short-range repulsion are missing, so it does not carry over to a real surface.

## 7. Which charge is divided by four?

The charge on an ion depends on how the electrons are assigned. The required surface charge can be stated without that choice. Let a neutral bilayer have any charge distribution, with dipole $p$ per cell along $+z$. Since $E(z)=4\pi\int_{-\infty}^{z}\bar\rho\,dz'$, integration by parts gives its potential drop:

$$\int E\,dz=-4\pi\int z\bar\rho\,dz=-\frac{4\pi p}{A}. \tag{16}$$

The compensating charges, $-x\sigma$ below and $+x\sigma$ above, produce a field $-4\pi x\sigma$ and hence a drop $-4\pi x\sigma h$ per period. The two drops cancel when

$$x\sigma=-\frac{p}{Ah},\qquad\text{that is}\qquad x=-\frac{p}{qh}. \tag{17}$$

The compensating density is the magnitude of the bulk polarization $p/(Ah)$ at zero mean field, for the bilayer that matches the cut. For point ions $p=-qR_1$, which returns $x=f$.

Now represent the anion by a core of charge $+6$ and four electron pairs of charge $-2$, each moved a fraction $t$ along one of the four bonds. One pair moves up by $tR_2$ and three move down by $tR_1$. The sum of the displacements is

$$t(R_2-3R_1)=t\left(4u-\tfrac32\right)c, \tag{18}$$

which vanishes for $u=3/8$. Electrons shared equally along ideal tetrahedral bonds thus leave $x=1/4$ of the formal charge, although a partial charge assigned to the anion could be much smaller than 2. Lattice sums with $t=0.3$ confirm the value 0.25000. Taking one quarter of a partial charge instead would give the wrong number of electrons.

The quarter is lost when the electron distribution is polar. If the pair along $c$ moves outward by a further $d$, then $p=-qR_1-2d$ and $x=f+2d/(qh)$. For $d=0.2$ bohr this is $0.25+0.4/(2\times4.899)=0.291$, and the lattice sums locate the same fraction.

A change of $u$ acts in two ways. For point ions, $u=0.38$ gives $f=1-0.76=0.24$, also confirmed by lattice sums. If the pairs follow the bonds, equations (17) and (18) with $q=2$ and $h=c/2$ give

$$x=1-2u+2t\left(4u-\tfrac32\right). \tag{19}$$

For $u=0.38$ and $t=0.3$ this is 0.252. The electronic contribution can offset the ionic one, so the point-ion value 0.24 should not be taken as a refinement of one quarter for ZnO. "Near one quarter" is as much as this model supports; a sharper value needs the calculated polarization.

## 8. The other cut

Cutting the short spacing $R_1$ breaks three bonds per surface atom and puts anions at the bottom and cations at the top. The outer pair of planes is then separated by $R_2$, so $R_1$ and $R_2$ exchange roles and the required reduction is

$$x'=\frac{R_2}{h}=2u=\tfrac34\quad\text{for }u=\tfrac38. \tag{20}$$

The lattice sums give 0.75000. The two results agree once total charges are compared. In the first cut, the compensated cation plane and the anion plane above it carry $\tfrac34\sigma-\sigma=-\tfrac14\sigma$ together. In the second cut, the compensated bottom anion plane carries $-(1-\tfrac34)\sigma=-\tfrac14\sigma$. The interior sees the same charge beneath it in both cases. A statement of the quarter rule must therefore name the cut.

## 9. Surface structures that supply the charge

For the one-bond cut with $q=2$ and $f=1/4$, each face must change by $qx=0.5$ elementary charge per surface cell. Three ways of doing so are useful in models of deposition and etching.

**Electron transfer.** Half an electron per cell moves from the anion face to the cation face. The broken anion bond then holds 1.5 electrons and the broken cation bond 0.5. In a one-electron band picture without reconstruction, these partly filled surface states are metallic.

**Missing ions.** In a $2\times2$ surface cell, one of the four outer ions is removed from each face. The charge left on the face is $3q$ instead of $4q$, so $x=1/4$.

**Adsorbates.** One $\mathrm H^+$ for every two outer anions adds $+0.5$ per site, and one $\mathrm{OH}^-$ for every two outer cations adds $-0.5$. Half a monolayer on each face thus compensates the slab.

An adsorbate need not lie in the outer plane. If the compensating charge sits a distance $b$ outside it, the field in the gap has magnitude $4\pi\sigma x$, and the averaged energy changes by

$$\frac{A}{8\pi}(4\pi\sigma x)^2b=2\pi\sigma^2Ax^2b. \tag{21}$$

This contains no $N$ and belongs to $w$. Lattice sums with explicit vacancies, and with adsorbates represented by single point charges at two different heights, gave the bulk growth energy within the test tolerance of $10^{-5}$ hartree per formula unit.

A quarter of vacancies or half a monolayer of adsorbates fixes $x=1/4$, which compensates exactly only when $f=1/4$. For point ions with $u=0.38$, where $f=0.24$, equation (2) leaves a surplus of $K(0.01)^2=3.9\times10^{-4}$ hartree per bilayer, and by equation (5) the unscreened drop changes by $4\pi\sigma h\times0.01=0.039$ hartree (about 1.1 eV) per bilayer. In a real wurtzite crystal the spontaneous polarization leaves a residual field of this kind, so a thick slab needs a small further surface charge.

All these structures supply the same surface charge, and the electrostatic condition cannot rank them. Their order depends on bond energies, relaxation, and the chemical potentials of the species exchanged with the gas, all of which enter $w$ or are added to it. If a surface reaction removes charged groups from one face, the slab needs other compensation before its energy can represent a thick crystal.

## 10. Checks for an implementation

1. Identify the cut and count formal charges over the whole surface region, including adsorbates. For the one-bond cut, the cation face needs $-0.5$ and the anion face $+0.5$ per surface cell relative to full planes, when $f=1/4$. If $u$ differs from $3/8$ or the bonds are polar, these values are only approximate, and the remainder $f-1/4$ appears in checks 2 and 3.
2. For fixed charges, compute slabs with $N$ and $N+2$ bilayers and the same surface structure. Half the energy difference, per surface cell, should equal $e_b$. For rigid ions, a surplus $\Delta$ indicates $|x-f|=\sqrt{\Delta/K}$. If the charge distribution responds linearly with relative permittivity $\varepsilon$, equation (12) replaces $K$ by $K/\varepsilon$, so the same surplus indicates the larger deviation $\sqrt{\varepsilon\Delta/K}$. The step of two bilayers keeps the lateral stacking of the faces unchanged.
3. Compare the potential drops of the two slabs. By equation (5), the drop of the thicker slab minus that of the thinner one is $8\pi\sigma h(f-x)$ for rigid ions, and this value divided by $\varepsilon$ with linear screening. In both cases its sign distinguishes too little compensation from too much.
4. In a self-consistent electronic calculation, charge may move between the faces during the solution. A bounded energy then does not show that the intended structure supplied the compensation; the occupation of the surface states must be inspected as well.

The full set of values is given in the numerical output.

## Calculated quantities

```
Formal ionic charge q: 2.0 e
Lattice parameter a: 6.0 bohr
Lattice parameter c: 9.79796 bohr
Internal parameter u: 0.375
Spacing inside bilayer R1: 1.22474 bohr
Spacing between bilayers R2: 3.67423 bohr
Bilayer period h: 4.89898 bohr
Surface cell area A: 31.17691 bohr^2
Layer charge density sigma: 0.06415 e/bohr^2
Fraction f from formula: 0.25000
Fraction located from slab energies: 0.25000
Compensating charge per surface cell: 0.50000 e
Stiffness K from formula: 3.94923 hartree
Stiffness K from slab energies: 3.94923 hartree
Bulk energy per formula unit, 3D sum: -1.78684 hartree
Growth per bilayer at x=f, 2D sums: -1.78684 hartree
Excess growth per bilayer at x=0: 0.24683 hartree
Excess growth per bilayer at x=0: 6.717 eV
Potential energy drop per bilayer at x=0: 0.98731 hartree
Potential energy drop per bilayer at x=0: 26.866 eV
Total drop, N=4, x=0.00: 3.94923 hartree
Total drop, N=4, x=0.25: 0.74048 hartree
Total drop, N=8, x=0.00: 7.89846 hartree
Total drop, N=8, x=0.25: 0.74048 hartree
Distorted structure, u: 0.380
Distorted structure, located fraction: 0.24000
Cut inside bilayers, located fraction: 0.75000
Bond-pair position, fraction of bond: 0.30
Tetrahedral pairs, located fraction: 0.25000
Outward shift of c-axis pair: 0.20 bohr
Shifted pair, located fraction: 0.29082
Growth per formula unit, 1/4 vacancies: -1.78684 hartree
Growth per formula unit, 1/2 adsorbates: -1.78684 hartree
Same, adsorbates 1 bohr farther out: -1.78684 hartree
Surface coefficient w1: 2.06204 hartree
Surface coefficient w2: -5.77087 hartree
Optimal fraction x_N, N=4: 0.14717
Optimal fraction x_N, N=8: 0.21007
Optimal fraction x_N, N=16: 0.23204
Optimal fraction x_N, N=32: 0.24145
```
